Effective on-site interaction of two polarons in the Hubbard-Holstein model

PROBLEM

Electrons in an oxide hop between sites that have one orbital each. Each site carries one harmonic vibration, which couples linearly to the charge on that site. With ħ = 1, the Hubbard-Holstein Hamiltonian is

H = −t Σ_⟨ij⟩σ c†_iσ c_jσ + U Σ_i n_i↑ n_i↓ + ω Σ_i b†_i b_i + gω Σ_i n_i (b_i + b†_i).

The first sum runs over ordered pairs of neighbours, so each bond appears once in each direction. The operator b_i removes a phonon at site i, n_iσ = c†_iσ c_iσ, and n_i = n_i↑ + n_i↓. The zero-point energy is left out. The bare repulsion is U = 1.0 eV. The single-polaron binding energy is E_p = 0.6 eV, defined as the energy that one electron gains on an isolated site when the lattice relaxes around it. It is not measured from the bottom of an electron band.

(a) Remove the linear coupling by a unitary transformation. What is the effective interaction between two electrons on one site?

(b) What happens to the hopping term? For ω = 0.1 eV, t = 0.1 eV and a chain with two neighbours per site, how far does hopping move the binding energy of the pair?

(c) What does it cost to move one electron of a pair to an empty neighbouring site if the lattice follows, and if it is frozen?


HINTS

1. For a fixed number of electrons, the coupling is a constant force on an oscillator. Such a force moves the equilibrium point and leaves the frequency alone. Look for an operator that shifts b_i by an amount proportional to n_i.

2. An occupation number n_iσ is 0 or 1, so it equals its own square. The total n_i does not.

3. The operator c_iσ changes n_i by one. A transformation that depends on n_i must therefore alter c_iσ too.

4. In (b), treat hopping as a perturbation on the transformed problem. Compare a pair with two polarons far apart, and count the bonds in each case.


SOLUTION

(a) The on-site interaction

Choose

S = g Σ_i n_i (b†_i − b_i).

Since S† = −S, the operator e^S is unitary, and e^S H e^−S has the same energies as H. Any operator A transforms as

e^S A e^−S = A + [S, A] + ½[S, [S, A]] + …

For A = b_i, the commutator [b†_i, b_i] = −1 gives

[S, b_i] = g n_i [b†_i − b_i, b_i] = −g n_i.

This commutes with S, so the series stops:

b_i → b_i − g n_i,  b†_i → b†_i − g n_i.

The occupation numbers commute with S and do not change. On one site the phonon energy becomes

ω(b† − gn)(b − gn) = ω b†b − gω n(b + b†) + g²ω n²,

and the coupling becomes

gω n(b + b† − 2gn) = gω n(b + b†) − 2g²ω n².

In the sum the linear terms cancel, leaving

ω b†b − g²ω n².

The lattice pays elastic energy g²ω n² and gains twice as much from the coupling. For n = 1 the net gain is g²ω, which identifies E_p = g²ω.

Now use n_σ² = n_σ:

n² = (n↑ + n↓)² = n↑ + n↓ + 2n↑n↓ = n + 2n↑n↓.

The site Hamiltonian, with the bare repulsion included, is therefore

ω b†b − E_p n + (U − 2E_p) n↑n↓.

The effective interaction is

U_eff = U − 2E_p = 1.0 − 2 × 0.6 = −0.2 eV,

or −0.00735 hartree. It is an attraction of 0.2 eV.

The site energies give the same answer without operators. One electron has E(1) = −0.6 eV. Two electrons displace the lattice twice as far and gain four times the relaxation energy, so E(2) = 1.0 − 4 × 0.6 = −1.4 eV. Hence

E(2) + E(0) − 2E(1) = −1.4 + 0 + 1.2 = −0.2 eV.

Numerical diagonalization of the untransformed site Hamiltonian also gives −0.2000 eV.

The electrons still repel each other with the full U. They attract in the net balance because sharing one large distortion gains 4E_p, while two separate distortions gain 2E_p. The condition is U < 2E_p, here U < 1.2 eV. The phonon energy enters U_eff through E_p alone: if ω changes while E_p is held fixed, U_eff stays the same.

(b) The hopping

The commutator [n_i, c_iσ] = −c_iσ gives

[S, c_iσ] = −g(b†_i − b_i) c_iσ.

Each further commutator supplies the same factor, because b†_i − b_i commutes with itself and with c_iσ. The series sums to

c_iσ → c_iσ X_i,  X_i = exp[−g(b†_i − b_i)],

and the full transformed Hamiltonian is

H̃ = −t Σ_⟨ij⟩σ c†_iσ c_jσ X†_i X_j + ω Σ_i b†_i b_i − E_p Σ_i n_i + U_eff Σ_i n_i↑ n_i↓.

No approximation has been made. The interaction term is simple, but the hopping term now creates and absorbs phonons: an electron that moves leaves one distortion behind and needs another at its new site.

To find the phonon amplitudes, write a displacement with real α as

exp[α(b† − b)] = e^(−α²/2) e^(αb†) e^(−αb).

This follows from e^(A+B) = e^A e^B e^(−[A,B]/2) with A = αb†, B = −αb and [A, B] = α². Acting on the phonon vacuum, the last factor gives 1, so

exp[α(b† − b)]|0⟩ = e^(−α²/2) Σ_m (α^m/√m!) |m⟩.

A hop involves α = −g on the site that is left and α = +g on the site that is entered. Each site contributes e^(−g²/2) to the amplitude for creating no phonon, so the zero-phonon hopping is

t e^(−g²) = 0.1 × e^(−6) = 2.48 × 10⁻⁴ eV,

with g² = E_p/ω = 6. On each site the phonon number has a Poisson distribution with mean g². The total number m is then Poisson distributed with mean 2g² = 12:

P_m = e^(−2g²) (2g²)^m / m!.

Consider first a single polaron and one of its bonds. A hop that creates m phonons leads to a state higher by mω. Second-order perturbation theory lowers the polaron by

δ₁ = −t² Σ_(m≥1) P_m/(mω) = −0.00919 eV.

The term m = 0 is excluded because it connects states of equal energy. It acts at first order and forms a narrow band, whose bottom on a chain with z = 2 neighbours lies at −z t e^(−g²) relative to the site level.

For a pair, the initial energy is U − 4E_p. After one electron has hopped, there are two polarons with energy −2E_p, plus m phonons. The difference is

−2E_p + mω − (U − 4E_p) = 2E_p − U + mω = |U_eff| + mω.

Either the spin-up or the spin-down electron can hop, and the two resulting states are orthogonal. This gives a factor of two:

δ₂ = −2t² Σ_(m≥0) P_m/(|U_eff| + mω) = −0.01528 eV.

The sizes can be understood by replacing m with its mean of 12. Then δ₁ ≈ −0.01/1.2 = −0.0083 eV and δ₂ ≈ −0.02/1.4 = −0.0143 eV. The spread of m makes both sums somewhat larger in magnitude.

A pair has z bonds, while two distant polarons have 2z bonds and two narrow-band energies. The pair energy relative to the distant polarons is thus

E(2) − 2E(1) ≈ U_eff + z(δ₂ − 2δ₁) + 2z t e^(−g²)
= −0.2 + 2 × (−0.01528 + 0.01838) + 4 × 0.000248
= −0.193 eV.

Here E(1) and E(2) include hopping. The motion of the pair as a whole has been neglected. At second order, its two hops displace each oscillator in the same direction, so the contribution of m phonons carries a sign (−1)^m. With 1/x = ∫₀^∞ e^(−xs) ds, the alternating sum becomes

2t² e^(−2g²) ∫₀^∞ e^(−|U_eff|s) exp(−2g² e^(−ωs)) ds ≤ 2t² e^(−2g²)/|U_eff|,

which is below 10⁻⁶ eV here.

Second-order hops that carry a single polaron two sites along the chain have also been neglected. Each end site is involved in only one of the two hops and must stay free of phonons, which gives a factor e^(−g²). The middle site can hold m phonons in between, with Poisson weights p_m of mean g². The amplitude is −t² e^(−g²) Σ_(m≥1) p_m/(mω) = −5.1 × 10⁻⁵ eV. For two polarons with two directions each, this would raise E(2) − 2E(1) by about 0.0002 eV, which leaves −0.193 eV unchanged to the digits given. Higher orders in t are not included, and they do change the last digit: diagonalizing the untransformed Hamiltonian on a four-site ring, where z = 2, gives about −0.192 eV.

The estimate can be compared with a two-site model, in which each site has one bond. The formula with z = 1 gives −0.2 + 0.0031 + 0.0005 = −0.1964 eV. Diagonalizing the untransformed two-site Hamiltonian gives −0.1963 eV, with the two separate polarons placed on two separate two-site systems. Hopping weakens the binding by about 2% on two sites and, in the estimate, by about 4% on the chain. The correction is small because the lowering of the pair and that of the separate polarons, 0.031 and 0.038 eV on the chain, largely cancel.

The comparison tests the binding energy. It does not show that t e^(−g²) is an accurate polaron hopping amplitude when t = ω, since that amplitude contributes little to the binding. In fact the amplitude is underestimated: half the exact splitting of the two lowest one-electron levels on two sites is 3.1 × 10⁻⁴ eV, and a four-site ring gives about 3.6 × 10⁻⁴ eV, against 2.48 × 10⁻⁴ eV.

Two conditions matter at this phonon energy. The first is that localized polarons must be a good starting point. A free electron on the undistorted chain has its band bottom at −2t = −0.20 eV, well above −0.60 eV, so the condition is met. If 2t approached E_p with phonons this slow, each polaron would spread further onto the neighbouring sites, and higher orders in t would matter more. The second concerns the sign of U_eff. For a repulsive U_eff the denominator of δ₂ is mω − U_eff, which vanishes when U_eff is a whole number of phonon energies. The formula for δ₂ is therefore kept to the attractive case. For fast phonons there is a third condition: t must also be small against |U_eff|.

The limits of fast and slow phonons, with E_p and t held fixed, show what the transformation achieves. For ω → ∞, g² = E_p/ω tends to zero. The factors X_i tend to 1, and the model becomes an ordinary Hubbard model with interaction U_eff and hopping t. The lattice then follows the electrons at once. For ω → 0, g² grows without limit and the zero-phonon hopping vanishes. Apart from small static corrections due to t, U_eff still gives the energy balance between relaxed states, but a moving electron no longer experiences it as an instantaneous interaction.

(c) Slow and sudden separation

Corrections due to hopping, of order 0.01 eV, are neglected in this part. If the lattice relaxes fully, the energy changes from U − 4E_p to −2E_p. The cost is

2E_p − U = 1.2 − 1.0 = 0.2 eV.

If the lattice is frozen during the hop, the final state is a spread over phonon numbers with weights P_m. Its mean energy above the initial state is

Σ_m P_m(|U_eff| + mω) = |U_eff| + 2g²ω = (2E_p − U) + 2E_p = 4E_p − U = 2.4 − 1.0 = 1.4 eV.

The difference of 1.2 eV is the energy left in the lattice, on average 12 phonons of 0.1 eV. A slow process and a sudden one can thus assign energies to the same pair that differ by a factor of seven. The reverse case is as instructive: two electrons placed suddenly on an undistorted site have mean energy U = +1.0 eV, because the coupling averages to zero in the undisplaced phonon vacuum. The attraction appears after the lattice has moved.


VARIATION 1: PAIRS AT OPERATING TEMPERATURE

Take 0.01 electron per site at 358.15 K (85 °C), a plausible temperature for a warm memory chip. Neglect hopping and treat the sites as independent. What fraction of the electrons is paired?

In the transformed site Hamiltonian the phonon spectrum is the same for n = 0, 1 and 2. Its thermal factor is common to all three and cancels, so U_eff does not depend on temperature in this model. The relative weights of an empty, a singly and a doubly occupied site are

1 : 2λ : Kλ²,  λ = exp[(μ + E_p)/kT],  K = exp(−U_eff/kT).

Here μ is the chemical potential, and the 2 counts the spin states. With kT = 0.03086 eV, K = 652. The electron density per site is

c = (2λ + 2Kλ²)/(1 + 2λ + Kλ²).

Multiplying out and collecting powers of λ gives

K(2 − c)λ² + 2(1 − c)λ − c = 0,

whose positive root for c = 0.01 is λ = 0.002116. The fraction of electrons in pairs is

2Kλ²/(2λ + 2Kλ²) = Kλ/(1 + Kλ) = 1.380/2.380 = 0.58.

The attraction is 6.5 times kT, yet 42% of the electrons are single, because a dilute gas of separate polarons has many more arrangements. In the dilute limit λ ≈ c/2, and the paired fraction falls as Kc/2. Half the electrons are paired when Kλ = 1. The density is then 4λ/(1 + 3λ), or about 4/K = 0.006 per site. Because K is exponential in the binding, the neglected hopping matters in the second digit: using the binding of 0.193 eV from (b) in K lowers the paired fraction from 0.58 to about 0.54.


VARIATION 2: BONDS THAT ARE NOT HARMONIC

Let the vibration be the joint outward motion of six oxygen atoms, each by a distance d. How sensitive is U_eff to the shape of the bond potential, with U and the force per electron held fixed?

With n electrons and harmonic bonds of stiffness k,

E_n(d) = 6(½kd² − nfd) + U δ_(n,2),

where f is the force per bond and per electron, and the last term is present for n = 2. The kinetic energy is 6 × ½M(dd/dt)², so the frequency fixes k = Mω². For oxygen, with mass 16 u, and a phonon energy of 0.1 eV, k = 38.3 eV/Å². The minimum lies at d_n = nf/k, where the lattice energy is −3n²f²/k. Setting this to −n²E_p gives f = √(kE_p/3) and

d₁ = √(E_p/(3k)) = 0.072 Å,  d₂ = 2d₁ = 0.145 Å.

Now replace each harmonic bond by a Morse bond with the same stiffness at d = 0:

V(d) = (k/2a²)(1 − e^(−ad))² = ½kd²(1 − ad + (7/12)a²d² − …),

with a = 1.5 Å⁻¹ as a round value. Consider two cases.

In the balanced case, each oxygen atom sits between two equal bonds, and the one on the far side opposes the motion. Each bond is given half the stiffness, so that the total remains k. The potential is ½[V(d) + V(−d)], and the cubic term cancels. To first order, the quartic term raises the energy by n²E_p(7/12)a²d_n². This is 0.004 eV for one electron and 0.066 eV for two, so U_eff rises by 0.066 − 2 × 0.004 = 0.058 eV to about −0.14 eV. Minimizing the full potential gives −0.148 eV.

In the unopposed case the far bond is absent, and the cubic term softens the motion. Its first-order effect, −n²E_p a d_n, is −0.065 eV for one electron and −0.52 eV for two. This would give U_eff ≈ −0.2 − 0.52 + 0.13 = −0.59 eV. Minimizing the full potential near d = 0 gives −0.950 eV, so first order is not enough. The reason is visible in the forces. A Morse bond can resist at most k/(4a) = 6.4 eV/Å, and the pair pulls with 2f = kd₂ = 5.5 eV/Å, close to the point where the local minimum disappears.

In both cases the interaction remains attractive, but its size changes from about 0.15 to about 0.95 eV. These values come from classical minima. With anharmonic bonds the vibration frequency depends on n, so the zero-point energy no longer cancels; including it gives −0.146 and −0.956 eV. These are two illustrative shapes, not limits on what a real crystal can do. They show that a small difference between U and 2E_p is sensitive to the harmonic assumption, above all because the pair distorts the lattice much further than one electron does.


THE NUMBERS BESIDE A REAL OXIDE

TiO₂ is used in resistive memory. The phonon energy of 0.1 eV, the hopping of 0.1 eV and a Ti-Ti spacing of 3 Å along a chain are rough values in its regime. The repulsion of 1.0 eV is not: for a compact Ti 3d shell it is roughly several eV. With a rough 3 eV and the same E_p, U_eff = 3.0 − 1.2 = +1.8 eV, a strong repulsion. The example therefore does not predict two polarons on one Ti site in TiO₂. A repulsion as low as 1.0 eV would require a more extended or more strongly screened state. The device field matters as well. At 1 MV/cm, a strong field that may be close to breakdown in a TiO₂ film, an electron gains 0.030 eV per 3 Å step along the force, so a separation of about 20 Å repays the 0.2 eV binding if the remaining repulsion between the separated electrons is neglected; this is an energy balance and gives no rate. If a rough static relative permittivity of 100 applied even at 3 Å, two electrons on neighbouring sites would repel by about 0.05 eV. Screening over a single lattice spacing is probably weaker, so the repulsion may well be larger. That raises the first stage of separation but not the energy of distant polarons. Of the effects estimated here, the value of U moves U_eff most, followed by the shape of the bonds when they are unopposed. The numerical output below lists the values used.

Numbers as computed

```
Bare repulsion U: 1.00 eV
Single-polaron relaxation energy E_p: 0.60 eV
Phonon energy: 0.10 eV
Bare hopping t: 0.10 eV
Coupling g: 2.4495 (dimensionless)
g squared: 6.000 (dimensionless)
Site energy, one electron: -0.6000 eV
Site energy, two electrons: -1.4000 eV
U_eff from formula: -0.2000 eV
U_eff from diagonalization: -0.2000 eV
U_eff converted: -0.007350 hartree
Largest U for attraction: 1.20 eV
Rough compact Ti 3d repulsion: 3.0 eV
U_eff with that repulsion: 1.80 eV
Pair separation cost, relaxed: 0.2000 eV
Pair separation cost, frozen: 1.4000 eV
Mean phonons emitted per hop: 12.00
Zero-phonon hopping: 2.479e-04 eV
Single shift per bond: -0.00919 eV
Pair shift per bond: -0.01528 eV
Two-site E(2)-2E(1), with hopping: -0.19629 eV
Chain E(2)-2E(1), estimate: -0.19281 eV
Free-electron chain band bottom: -0.20 eV
Temperature of use: 358.15 K
Thermal energy kT: 0.03086 eV
U_eff from thermal sums: -0.2000 eV
Pair factor exp(-U_eff/kT): 652.1
Electron density: 0.010 per site
Activity lambda: 0.002116
Fraction of electrons in pairs: 0.580
Site spacing: 3.00 angstrom
Field: 1.0 MV/cm
Field energy per spacing: 0.0300 eV
Separation repaying binding: 20.0 angstrom
Rough static permittivity: 100 (relative)
Neighbour repulsion: 0.0480 eV
Oxygen mass: 16.0 u
Mode stiffness: 38.28 eV/angstrom^2
Oxygen shift, one electron: 0.0723 angstrom
Oxygen shift, two electrons: 0.1446 angstrom
Morse width parameter: 1.50 1/angstrom
U_eff, unopposed Morse bonds: -0.950 eV
U_eff, balanced Morse bonds: -0.148 eV
```
